# Two-beam channelling contrast and its odd dependence on deviation parameter: a numerical check

```python
"""
Two-beam electron channelling, symmetric Laue case, no absorption.
Result under test: depth-averaged density = 1 - w/(1+w^2) * cos(g x),
with x = 0 on an atomic plane and incident density 1.
g   : reciprocal-lattice vector (rad/m), parallel to the entrance surface
U_g : 2 gamma m e V_g / hbar^2, V_g = Fourier coefficient of the potential
xi  : extinction distance 2 pi K_z / U_g
w   : s * xi; s > 0 when the reciprocal point is inside the Ewald sphere
Example: fcc-Cu, 220 row, V_g from a PBE free-atom density.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson, cumulative_trapezoid, solve_ivp, quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import minimize_scalar
from pyscf import gto, dft

pi = np.pi
bohr = sc.physical_constants["Bohr radius"][0]

# ---------- chosen inputs (material values are rough) ----------
beam_eV = 20e3
lattice = 0.36e-9        # cubic lattice parameter, m
u_rms = 0.0085e-9        # thermal displacement along g, m
coherent_depth = 20e-9   # decay length of the channelled intensity, m
absorb_local = 0.5       # relative localisation r of absorption
half_angle = 2e-3        # beam convergence half-angle, rad
backscatter_depth = 300e-9

# ---------- free Cu atom: closed-shell ion supplies the starting orbitals ----
ion_mol = gto.M(atom="Cu 0 0 0", basis="def2-tzvp", charge=1, spin=0, verbose=0)
ion = dft.RKS(ion_mol)
ion.xc = "pbe"
ion.kernel()
assert ion.converged
mol = gto.M(atom="Cu 0 0 0", basis="def2-tzvp", spin=1, verbose=0)
orb = ion.mo_coeff
start = np.array([orb[:, :15] @ orb[:, :15].T, orb[:, :14] @ orb[:, :14].T])
atom = dft.UKS(mol)
atom.xc = "pbe"
atom.kernel(dm0=start)
assert atom.converged
dm = atom.make_rdm1()
dm = dm[0] + dm[1]
Z = 29
log_r = np.linspace(np.log(1e-5), np.log(30.0), 6001)
r = np.exp(log_r)
dlog = log_r[1] - log_r[0]


def radial_density(direction):
    unit = np.array(direction, float)
    unit /= np.linalg.norm(unit)
    ao = mol.eval_gto("GTOval_sph", r[:, None] * unit[None, :])
    return np.sum((ao @ dm) * ao, axis=1)


rho = radial_density([1, 2, 3])
rho_other = radial_density([0, 0, 1])


def form_factor(q, density):
    """X-ray form factor; q in 1/bohr."""
    return simpson(4*pi*r**3*density*np.sinc(q*r/pi), dx=dlog)


g = 2*pi*np.sqrt(8)/lattice
q_g = g*bohr
electrons = form_factor(0.0, rho)
f_g = form_factor(q_g, rho)
assert abs(electrons - Z) < 5e-3
assert abs(f_g - form_factor(q_g, rho_other)) < 0.02  # spherical atom

# Transform the real-space atomic potential; compare with the Poisson route.
inside = cumulative_trapezoid(4*pi*r**3*rho, dx=dlog, initial=0)
outer = cumulative_trapezoid(4*pi*r**2*rho, dx=dlog, initial=0)
screened_charge = Z - inside - r*(outer[-1] - outer)
direct = 4*pi/q_g*simpson(screened_charge*np.sin(q_g*r)*r, dx=dlog)
poisson = 4*pi*(Z - f_g)/q_g**2
assert abs(direct/poisson - 1) < 3e-3

cell = lattice**3/4      # volume per atom


def potential_coefficient(n):
    q = n*g
    static = sc.e*(Z - form_factor(q*bohr, rho))/(sc.epsilon_0*cell*q**2)
    return static*np.exp(-(q*u_rms)**2/2)


V = np.array([0.0] + [potential_coefficient(n) for n in range(1, 16)])
r_squared = simpson(4*pi*r**5*rho, dx=dlog)*bohr**2
V_inner = sc.e*r_squared/(6*sc.epsilon_0*cell)

# ---------- beam ----------
rest = sc.m_e*sc.c**2
kinetic = beam_eV*sc.e
gamma = 1 + kinetic/rest
K = np.sqrt(kinetic**2 + 2*kinetic*rest)/(sc.hbar*sc.c)
U = 2*gamma*sc.m_e*sc.e*V/sc.hbar**2
bragg = np.arcsin(g/(2*K))
xi = 2*pi*K*np.cos(bragg)/U[1]


def transverse_kx(w, coupling):
    return -g/2 - w*coupling/g


# The deviation parameter must agree with the Ewald-sphere construction.
for w in (-1.0, 1.0):
    kx = transverse_kx(w, U[1])
    s_sphere = (np.sqrt(K**2 - (kx + g)**2) - np.sqrt(K**2 - kx**2))/(2*pi)
    assert abs(s_sphere*xi - w) < 5e-3


def row_states(w, orders):
    n = np.array(orders)
    kx = transverse_kx(w, U[1])
    H = np.diag((kx + n*g)**2) - U[np.abs(n[:, None] - n[None, :])]
    values, vectors = np.linalg.eigh(H)
    return n, values, vectors


def row_density(w, orders):
    """Infinite-depth mean density on atomic planes from Bloch states."""
    n, _, vec = row_states(w, orders)
    entry = vec[np.where(n == 0)[0][0]]
    return np.sum(entry**2*np.sum(vec, axis=0)**2)


def law(w):
    return -w/(1 + w**2)


# ---------- real-space test with a weak cosine potential, many harmonics ------
def grid_density(w, coupling, points=16):
    x = np.arange(points)/points*2*pi/g
    n = np.fft.fftfreq(points, 1/points)
    waves = np.exp(1j*g*np.outer(x, n))/np.sqrt(points)
    kx = transverse_kx(w, coupling)
    H = (waves*(kx + n*g)**2) @ waves.conj().T
    H = H - np.diag(2*coupling*np.cos(g*x))
    _, vec = np.linalg.eigh((H + H.conj().T)/2)
    weight = np.abs(vec.conj().T @ np.ones(points))**2
    return np.abs(vec)**2 @ weight


grid_error = 0.0
for w in (-3, -1, -0.4, 0, 0.4, 1, 3):
    dens = grid_density(w, U[1]/200)
    grid_error = max(grid_error, abs(dens[0] - 1 - law(w)),
                     abs(dens[8] - 1 + law(w)))
    assert abs(row_density(w, [0, 1]) - 1 - law(w)) < 1e-9
assert grid_error < 5e-3  # residual is the weak coupling to other beams

peak = minimize_scalar(lambda w: -row_density(w, [0, 1]),
                       bounds=(-4, 0), method="bounded",
                       options={"xatol": 1e-8})
assert abs(peak.x + 1) < 1e-4 and abs(-peak.fun - 1.5) < 1e-8

# Beat period from the unlinearised longitudinal wave numbers.
_, eps, _ = row_states(1.0, [0, 1])
kz = np.sqrt(K**2 - eps)
beat = 2*pi/abs(kz[0] - kz[1])
assert abs(beat/(xi/np.sqrt(2)) - 1) < 3e-3


# ---------- finite depth; lengths in units of xi ----------
def two_beam_matrix(w):
    return pi*np.array([[0, 1], [1, 2*w]], complex)


def depth_mean(w, t):
    A = two_beam_matrix(w)

    def rhs(z, y):
        d = 1j*(A @ y[:2])
        return np.array([d[0], d[1], abs(y[0] + y[1])**2])
    sol = solve_ivp(rhs, (0, t), np.array([1, 0, 0], complex),
                    rtol=1e-9, atol=1e-11)
    return sol.y[2, -1].real/t


for w, t in ((-1, 0.35), (1, 0.35), (0.6, 1.3), (-2.0, 2.2)):
    X = 2*pi*np.sqrt(1 + w**2)*t
    assert abs(depth_mean(w, t) - 1 - law(w)*(1 - np.sin(X)/X)) < 1e-6


def signal(w, depth, local_absorption, local_signal):
    """Full-depth signal with exponential loss, from a Lyapunov equation."""
    B = np.array([[1, local_absorption], [local_absorption, 1]])/(2*depth)
    M = 1j*two_beam_matrix(w) - B
    P = solve_continuous_lyapunov(M, -np.diag([1.0, 0.0]).astype(complex))
    return (np.trace(P).real + 2*local_signal*P[0, 1].real)/depth


depth = coherent_depth/xi
L = 2*pi*depth
for w in (-2, -1, 0.5, 1):
    for d in (0.1, depth):
        ell = 2*pi*d
        formula = 1 - w*ell**2/(1 + ell**2*(1 + w**2))
        assert abs(signal(w, d, 0, 1) - formula) < 1e-8

D = np.exp(-(g*u_rms)**2/2)
thermal = quad(lambda x: np.cos(g*u_rms*x)*np.exp(-x*x/2)/np.sqrt(2*pi),
               -10, 10)[0]
assert abs(thermal - D) < 1e-8
for w in (-1, 1):
    assert abs(signal(w, depth, D, D) - 1) < 1e-8  # contrast vanishes


def contrast(local_absorption, local_signal):
    a = signal(-1, depth, local_absorption, local_signal)
    b = signal(1, depth, local_absorption, local_signal)
    return a, b, (a - b)/(a + b)


finite = contrast(0, 1)
warm = contrast(0, D)
lossy = contrast(absorb_local, D)
assert finite[2] > warm[2] > lossy[2] > 0

# ---------- other beams of the row, and beam convergence ----------
many = [row_density(w, range(-5, 7)) for w in (-1, 1)]
more = [row_density(w, range(-7, 9)) for w in (-1, 1)]
assert np.max(np.abs(np.array(many) - more)) < 5e-3
assert many[0] > many[1]
w_per_rad = K*g*np.cos(bragg)/U[1]
dw = half_angle*w_per_rad
fan = quad(lambda w: row_density(w, [0, 1]) - 1, -1 - dw, -1 + dw)[0]/(2*dw)
fan_formula = -np.log((1 + (-1 + dw)**2)/(1 + (-1 - dw)**2))/(4*dw)
assert abs(fan - fan_formula) < 1e-8
w_symmetric = -g**2/(2*U[1])
diluted = lossy[2]*coherent_depth/backscatter_depth

# ---------- output ----------
print(f"Beam energy: {beam_eV/1e3:.0f} keV")
print(f"Lattice parameter (rough): {lattice*1e9:.2f} nm")
print(f"Thermal rms displacement (rough): {u_rms*1e9:.4f} nm")
print(f"220 plane spacing: {2*pi/g*1e9:.4f} nm")
print(f"g: {g*1e-9:.2f} rad/nm")
print(f"K: {K*1e-9:.1f} rad/nm")
print(f"Electrons in computed atom: {electrons:.4f}")
print(f"X-ray form factor at g: {f_g:.3f} electrons")
print(f"Direct/Poisson potential transform: {direct/poisson:.5f}")
print(f"V_g with thermal factor: {V[1]:.3f} V")
print(f"V_2g with thermal factor: {V[2]:.3f} V")
print(f"U_g: {U[1]*1e-18:.2f} rad^2/nm^2")
print(f"Extinction distance xi: {xi*1e9:.2f} nm")
print(f"Beat period at |w|=1: {beat*1e9:.2f} nm")
print(f"Bragg angle: {np.degrees(bragg):.3f} deg")
print(f"Angular offset for |w|=1: {1e3/w_per_rad:.2f} mrad")
print(f"w for incidence along the planes: {w_symmetric:.2f}")
for w in (-3, -1, -0.4, 0, 0.4, 1, 3):
    value = row_density(w, [0, 1]) - 1
    print(f"Interference density at atoms, w={w:+.1f}: {value + 0.0:+.4f}")
print(f"Peak position found numerically: w={peak.x:.4f}")
print(f"Largest real-space grid deviation: {grid_error:.1e}")
print(f"Many-beam density, w=-1: {many[0]:.4f}")
print(f"Many-beam density, w=+1: {many[1]:.4f}")
print(f"Many-beam half-difference: {(many[0]-many[1])/2:.4f}")
print(f"Many-beam mean minus 1: {(many[0]+many[1])/2-1:+.4f}")
print(f"Coherent depth (rough): {coherent_depth*1e9:.0f} nm")
print(f"L = 2 pi depth/xi: {L:.3f}")
print(f"Finite-depth signal, w=-1 and +1: {finite[0]:.4f}, {finite[1]:.4f}")
print(f"Finite-depth contrast: {finite[2]:.4f}")
print(f"Thermal localisation factor D: {D:.4f}")
print(f"Contrast with thermal spread: {warm[2]:.4f}")
print(f"Chosen absorption localisation r: {absorb_local:.2f}")
print(f"Absorbing signal, w=-1 and +1: {lossy[0]:.4f}, {lossy[1]:.4f}")
print(f"Contrast with absorption too: {lossy[2]:.4f}")
print(f"Beam half-angle: {half_angle*1e3:.1f} mrad; w half-width: {dw:.3f}")
print(f"Interference at w=-1 after convergence: {fan:+.4f}")
print(f"Inner potential, atom superposition: {V_inner:.1f} V")
print(f"Inner potential / beam voltage: {V_inner/beam_eV:.2e}")
print(f"Entrance reflection amplitude from U_g alone, U_g/(4K^2): {U[1]/(4*K*K):.1e}")
print(f"Backscatter depth (rough): {backscatter_depth*1e9:.0f} nm")
print(f"Diluted contrast, order of magnitude: {100*diluted:.1f} %")
print("PASS")
```

Output:

```
Beam energy: 20 keV
Lattice parameter (rough): 0.36 nm
Thermal rms displacement (rough): 0.0085 nm
220 plane spacing: 0.1273 nm
g: 49.37 rad/nm
K: 731.6 rad/nm
Electrons in computed atom: 29.0000
X-ray form factor at g: 16.669 electrons
Direct/Poisson potential transform: 1.00000
V_g with thermal factor: 7.189 V
V_2g with thermal factor: 2.264 V
U_g: 196.06 rad^2/nm^2
Extinction distance xi: 23.43 nm
Beat period at |w|=1: 16.57 nm
Bragg angle: 1.933 deg
Angular offset for |w|=1: 5.43 mrad
w for incidence along the planes: -6.21
Interference density at atoms, w=-3.0: +0.3000
Interference density at atoms, w=-1.0: +0.5000
Interference density at atoms, w=-0.4: +0.3448
Interference density at atoms, w=+0.0: -0.0000
Interference density at atoms, w=+0.4: -0.3448
Interference density at atoms, w=+1.0: -0.5000
Interference density at atoms, w=+3.0: -0.3000
Peak position found numerically: w=-1.0000
Largest real-space grid deviation: 6.0e-04
Many-beam density, w=-1: 1.6778
Many-beam density, w=+1: 0.5580
Many-beam half-difference: 0.5599
Many-beam mean minus 1: +0.1179
Coherent depth (rough): 20 nm
L = 2 pi depth/xi: 5.363
Finite-depth signal, w=-1 and +1: 1.4915, 0.5085
Finite-depth contrast: 0.4915
Thermal localisation factor D: 0.9157
Contrast with thermal spread: 0.4500
Chosen absorption localisation r: 0.50
Absorbing signal, w=-1 and +1: 1.1130, 0.6448
Contrast with absorption too: 0.2663
Beam half-angle: 2.0 mrad; w half-width: 0.368
Interference at w=-1 after convergence: +0.4883
Inner potential, atom superposition: 22.7 V
Inner potential / beam voltage: 1.14e-03
Entrance reflection amplitude from U_g alone, U_g/(4K^2): 9.2e-05
Backscatter depth (rough): 300 nm
Diluted contrast, order of magnitude: 1.8 %
PASS
```
